Marker split of an enstatite layer grown between forsterite and quartz

**The couple**

A flat crystal of forsterite, Mg₂SiO₄ (Fo), is pressed against quartz, SiO₂ (Qz). On heating, a dense layer of enstatite, MgSiO₃ (En), grows between them:

Mg₂SiO₄ + SiO₂ → 2 MgSiO₃

Inert particles laid in the original contact end up inside the layer and define the marker plane. Let n_F and n_Q be the numbers of MgSiO₃ units per area on the forsterite and quartz sides of this plane. Let Q_i be the number of ions i (Mg²⁺, Si⁴⁺, O²⁻) per area that have crossed it, positive from forsterite to quartz. All three phases are stoichiometric, growth is planar, and no oxygen is exchanged with a gas.

**Part (a)**

*Find the split R = n_F/n_Q in terms of Q_Mg and Q_Si. What do the balances imply for Q_O?*

**Answer.** Let a units of forsterite be consumed per area. Their atoms either enter enstatite on the forsterite side or cross the marker:

Mg: 2a = n_F + Q_Mg

Si: a = n_F + Q_Si

O: 4a = 3n_F + Q_O

Twice the silicon line is 2a = 2n_F + 2Q_Si. Equating this to the magnesium line gives

n_F = Q_Mg − 2Q_Si

and the silicon line then gives a = Q_Mg − Q_Si.

On the other side, b units of quartz are consumed. The atoms from quartz and those arriving through the marker together form enstatite:

Mg: Q_Mg = n_Q

Si: b + Q_Si = n_Q

O: 2b + Q_O = 3n_Q

Hence n_Q = Q_Mg and b = Q_Mg − Q_Si = a, as the overall reaction requires. The split is

R = n_F/n_Q = 1 − 2Q_Si/Q_Mg

The forsterite-side oxygen line gives

Q_O = 4(Q_Mg − Q_Si) − 3(Q_Mg − 2Q_Si) = Q_Mg + 2Q_Si

and the quartz-side line gives the same. Multiplied by two, this reads 2Q_Mg + 4Q_Si − 2Q_O = 0: the ions carry no net charge across the marker. Here that follows from stoichiometry and the closed oxygen budget, without an assumption about electronic conduction.

Each unit of enstatite has the same volume, so R is also the ratio of the two thicknesses.

**Part (b)**

*Show that the split is 2:1 for Mg–Si counterdiffusion with oxygen immobile, and 1:1 for coupled Mg–O transport with silicon immobile. Write the interface reactions.*

**Answer.** If no oxygen crosses, Q_O = 0 and Q_Si = −Q_Mg/2. Two Mg²⁺ travel towards quartz for each Si⁴⁺ travelling towards forsterite, and

R = 1 − 2(−1/2) = 2

The interface reactions for one such exchange are

Fo side: 3 Mg₂SiO₄ + Si⁴⁺ → 4 MgSiO₃ + 2 Mg²⁺

Qz side: 3 SiO₂ + 2 Mg²⁺ → 2 MgSiO₃ + Si⁴⁺

The oxygen stays where it was: twelve ions are rebuilt into four enstatite units on the left, and six into two units on the right.

If no silicon crosses, Q_Si = 0, so R = 1 and Q_O = Q_Mg. The moving combination is MgO:

Fo side: Mg₂SiO₄ → MgSiO₃ + MgO

Qz side: SiO₂ + MgO → MgSiO₃

Each silicon atom now stays on its own side and ends in one enstatite unit.

For any mixture of modes, the results of (a) give

Q_Si/Q_Mg = (1 − R)/2 and Q_O/Q_Mg = 2 − R

A measured split therefore gives the net flux ratios, provided that the marker is inert and moves with the enstatite lattice.

**Part (c)**

*A student has no markers and locates the original contact by its distance from the far end of the forsterite crystal. What split is found? What if the far end of the quartz is used? Take volumes per formula unit of 0.073 nm³ (Fo), 0.052 nm³ (En) and 0.038 nm³ (Qz), and let the unreacted crystals stay undeformed.*

**Answer.** The forsterite has receded by aV_Fo from the original contact, and the whole layer has thickness 2aV_En. The student assigns aV_Fo to the forsterite side and the rest to the quartz side:

V_Fo/(2V_En − V_Fo) = 0.073/(0.104 − 0.073) ≈ 2.35

Measured from the far end of the quartz, the length aV_Qz goes to the quartz side:

(2V_En − V_Qz)/V_Qz = (0.104 − 0.038)/0.038 ≈ 1.74

The amount a has cancelled, and neither number contains a flux. These splits are the same for every mechanism. The splits in part (b) must therefore be measured from the marker plane, which travels with the material.

**Part (d)**

*Let the ions move independently in their electrochemical potential gradients, with uniform coefficients L_i. Find R and the growth law of the layer thickness X, assuming local equilibrium at both interfaces.*

**Answer.** With x pointing from forsterite to quartz, a prime for d/dx and φ the electric potential, the fluxes relative to the lattice are

J_i = −L_i η_i, where η_i = μ_i′ + z_i e φ′

Let g = μ_MgO′. In stoichiometric enstatite at fixed temperature and pressure, μ_MgO + μ_SiO₂ is constant, so μ_SiO₂′ = −g. MgO and SiO₂ are neutral, so e and φ cancel in the sums

η_Mg + η_O = g

η_Si + 2η_O = −g

Write h = η_O. Then η_Mg = g − h and η_Si = −g − 2h. Inserting the fluxes into J_Mg + 2J_Si = J_O gives

−L_Mg(g − h) + 2L_Si(g + 2h) = −L_O h

Collecting h on the left,

h = g(L_Mg − 2L_Si)/S, with S = L_Mg + 4L_Si + L_O

Therefore

J_Mg = −L_Mg(g − h) = −gL_Mg(S − L_Mg + 2L_Si)/S = −gL_Mg(6L_Si + L_O)/S

J_Si = L_Si(g + 2h) = gL_Si(S + 2L_Mg − 4L_Si)/S = gL_Si(3L_Mg + L_O)/S

The flux ratio is constant in time, so it equals Q_Si/Q_Mg, and part (a) gives

R = 1 + 2L_Si(3L_Mg + L_O)/[L_Mg(6L_Si + L_O)]

Setting L_O = 0 gives R = 2 for any nonzero L_Mg and L_Si; setting L_Si = 0 gives R = 1. If magnesium is much the fastest ion,

R ≈ 1 + 6L_Si/(6L_Si + L_O)

which lies between these values. The value 2 is not a general upper bound. As L_Mg → 0 with L_Si and L_O nonzero, R grows without limit: SiO₂ then moves towards forsterite, and the enstatite forms on that side.

For the growth law, the gradient g is needed. Equilibrium at the forsterite interface requires 2μ_MgO + μ_SiO₂ = G_Fo and μ_MgO + μ_SiO₂ = G_En, where G is the Gibbs energy per formula unit. Subtraction gives μ_MgO = G_Fo − G_En. At the quartz interface μ_SiO₂ = G_Qz, so μ_MgO = G_En − G_Qz. The drop across the layer is

A = G_Fo + G_Qz − 2G_En

which is the affinity of the reaction.

The gradient is uniform for the following reason. Any enstatite created or destroyed inside the layer would need equal divergences of J_Mg and J_Si. With uniform coefficients these divergences are proportional to g′ with opposite signs, so g′ = 0 and g = −A/X.

The number of enstatite units grows at the rate 2(J_Mg − J_Si), from n_F + n_Q = 2(Q_Mg − Q_Si). Hence

dX/dt = 2V_En(J_Mg − J_Si) = (2V_En A/X)[9L_Mg L_Si + L_O(L_Mg + L_Si)]/S

The Nernst–Einstein relation, without correlation factors, gives L_i = λ_i/(V_En kT). Each enstatite unit holds one Mg, one Si and three O, so λ_Mg = D_Mg, λ_Si = D_Si and λ_O = 3D_O. The volume cancels, and

dX/dt = K/X, so X² = 2Kt for X(0) = 0

K = 2(A/kT)Λ

Λ = [9λ_Mg λ_Si + λ_O(λ_Mg + λ_Si)]/(λ_Mg + 4λ_Si + λ_O)

For fast magnesium, Λ ≈ 9D_Si + 3D_O. The slower ions set the rate, because charge balance stops magnesium from crossing alone.

**Part (e)**

*Take T = 1273 K, A = 0.10 eV, t = 100 h and D_Mg = 10⁻¹⁴ cm²/s. Compare slow oxygen (D_Si = 10⁻¹⁶, D_O = 10⁻¹⁸ cm²/s), slow silicon (these two values exchanged) and equal values (both 10⁻¹⁶ cm²/s). How robust are the results?*

**Answer.** Here kT = 0.1097 eV and A/kT = 0.912. Since 1 cm² = 10¹⁴ nm², slow oxygen has λ_Mg = 1, λ_Si = 0.01 and λ_O = 0.0003 nm²/s. Then

R = 1 + 0.02 × 3.0003/0.0603 = 1.995

Λ = (0.09 + 0.0003 × 1.01)/1.0403 = 0.0868 nm²/s

K = 2 × 0.912 × 0.0868 = 0.1583 nm²/s

X = √(2 × 0.1583 × 3.6×10⁵) ≈ 338 nm (0.338 µm)

The same steps give the other two cases:

- Slow oxygen: 225 nm on the forsterite side, 113 nm on the quartz side, R = 1.995.
- Slow silicon: 100 nm and 98 nm, R = 1.020, X = 198 nm.
- Equal values: 240 nm and 144 nm, R = 1.673, X = 384 nm.

The third case shows that an intermediate split needs no new mechanism. Its flux ratios are J_Si/J_Mg = −0.337 and J_O/J_Mg = 0.327, so silicon moves towards forsterite while oxygen moves with magnesium.

The largest of the neglected effects sized here, as regards the split, is a variation of the coefficients across the layer. The MgO activity changes by a factor exp(A/kT) = 2.49. Suppose that D_O/D_Si follows this activity, with D_Mg and D_Si held fixed, and takes its stated value somewhere in the layer. The split depends on the local coefficients at the marker, so it lies between 1.988 and 1.998 for slow oxygen, 1.008 and 1.048 for slow silicon, and 1.46 and 1.84 for equal values. These are outer bounds, because the marker lies inside the layer and not at an end. For this first-power dependence, the two limiting splits survive and the intermediate one lies at most 13 % below or 10 % above its value of 1.673.

The same variation changes the thickness. The difference J_Mg − J_Si stays uniform across the layer, and Λ is replaced by its average over μ_MgO. For slow silicon this puts X between about 163 and 249 nm, instead of 198 nm.

The first power is only an assumption, and point-defect equilibria can give a stronger dependence. For vacancy diffusion in local equilibrium, with a the MgO activity, [V_Mg][V_O] ∝ 1/a and [V_Si][V_O]² ∝ a. At fixed D_Mg this gives D_O ∝ a⁻¹ and D_Si ∝ a³. With the stated values placed at one end of the layer or the other, R at the marker is then 1.98 to 2.00 for slow oxygen, 1.00 to 1.09 for slow silicon and 1.24 to 1.95 for equal values. The slow-oxygen thickness lies between about 200 and 690 nm. The limiting splits still hold to about 10 %, but an intermediate split and the thicknesses depend on the defect chemistry.

Two further effects act on the thickness. An interface resistance equal to that of 10 nm of enstatite changes the law to dX/dt = K/(X + 10 nm) and reduces the slow-oxygen thickness from 338 to 328 nm. The reaction volume is −0.007 nm³, or about −6 % of the reactant volume. An extra 0.1 GPa on all phases therefore raises A by about 4 %, and X by about 2 % at fixed diffusivities. The linear flux law is safe at the final thicknesses: in the thinnest of the three layers, μ_MgO drops by about 0.0014 kT over a 0.3 nm jump, and the electrochemical potential of any ion changes by no more than about 0.004 kT.

**Comparison with real couples.** The temperature suits a laboratory experiment at roughly 1 GPa, where quartz is stable. The formula volumes and the affinity are rough typical values. The diffusivities are round effective values, not measurements. A real layer can be polycrystalline, and grain boundaries and traces of water can change the transport by orders of magnitude. Where grain size or water content varies in space or time, the coefficients are no longer fixed and uniform. If all three diffusivities rise by a factor of 100, X rises by a factor of 10 and R is unchanged. If they change by different factors, R can change too. The predicted thickness is thus an illustration, whereas the 2:1 and 1:1 splits rest on atom balance and hold whenever the stated ion does not cross the marker. The main values for the three cases are in the numerical output.

Numbers as computed

```
Atom balance, Mg-Si counterdiffusion: split = 2 to 1
Atom balance, coupled Mg-O transport: split = 1 to 1
Temperature = 1273 K, kT = 0.1097 eV
Affinity A = 0.10 eV, A/kT = 0.912
Volumes Fo, En, Qz = 0.073, 0.052, 0.038 nm^3
Time = 100 h = 3.60e+05 s
[slow O] D_Mg, D_Si, D_O = 1e-14, 1e-16, 1e-18 cm^2/s
[slow O] lambda Mg, Si, O = 1, 0.01, 0.0003 nm^2/s
[slow O] Lambda = 0.08680, k = 0.15826 nm^2/s
[slow O] flux ratio J_Si/J_Mg = -0.4976, J_O/J_Mg = 0.0049
[slow O] thickness X = 337.6 nm = 0.338 um
[slow O] Fo side = 224.9 nm, Qz side = 112.7 nm
[slow O] marker split R = 1.9951
[slow Si] D_Mg, D_Si, D_O = 1e-14, 1e-18, 1e-16 cm^2/s
[slow Si] lambda Mg, Si, O = 1, 0.0001, 0.03 nm^2/s
[slow Si] Lambda = 0.02999, k = 0.05468 nm^2/s
[slow Si] flux ratio J_Si/J_Mg = -0.0099, J_O/J_Mg = 0.9802
[slow Si] thickness X = 198.4 nm = 0.198 um
[slow Si] Fo side = 100.2 nm, Qz side = 98.2 nm
[slow Si] marker split R = 1.0198
[equal Si,O] D_Mg, D_Si, D_O = 1e-14, 1e-16, 1e-16 cm^2/s
[equal Si,O] lambda Mg, Si, O = 1, 0.01, 0.03 nm^2/s
[equal Si,O] Lambda = 0.11243, k = 0.20498 nm^2/s
[equal Si,O] flux ratio J_Si/J_Mg = -0.3367, J_O/J_Mg = 0.3267
[equal Si,O] thickness X = 384.2 nm = 0.384 um
[equal Si,O] Fo side = 240.5 nm, Qz side = 143.7 nm
[equal Si,O] marker split R = 1.6733
Split from far Fo end, all cases = 2.355
Split from far Qz end, all cases = 1.737
Slow-Mg test, lambda Mg, Si, O = 0.01, 1.00, 3.00 nm^2/s: R = 68.3
MgO activity ratio across layer = 2.488
[slow O] R if D_O/D_Si follows MgO activity: 1.988 to 1.998
[slow Si] R if D_O/D_Si follows MgO activity: 1.008 to 1.048
[equal Si,O] R if D_O/D_Si follows MgO activity: 1.457 to 1.836
[slow O] X with interface resistance of 10 nm layer = 327.7 nm
Reaction volume = -0.0070 nm^3 = -6.3 % of reactants
Affinity change for +0.1 GPa = 0.0044 eV = 4.4 % of A
MgO potential drop per 0.3 nm jump, thinnest layer = 1.4e-03 kT
```
